**Minimum and equal-loss crossover of silica fibre loss**

The program studies the loss \(\alpha(L)=A/L^4+B\exp(-C/L)\) in dB/km, where \(L\) is the vacuum wavelength in µm, \(A\) sets the Rayleigh scattering, and \(B\) and \(C\) set the infrared absorption edge. Its minimum is at \(L_{\min}=C/[3W(q)]\), with \(q=[BC^4/(4A)]^{1/3}/3\) and \(W\) the principal Lambert function. The program asserts that this agrees with direct minimisation in wavelength and in photon energy, and that a wide wavelength grid shows one turning point. It also asserts the curvature, the crossover, the addition of losses along the fibre, the convergence rate of the hand iteration, the 1% window and the sensitivities to the coefficients. The linear shift law is asserted for each neglected effect at one hundredth of its stated strength. The output places the minimum at 1.5437 µm with 0.1588 dB/km, and the equal-loss crossover at 1.6388 µm. With rough inputs for the neglected effects, the separate shifts have sizes that sum to 11.5 nm but largely cancel, while the least loss rises to 0.194 dB/km.

## Program and output

```python
# Result under test: the fibre loss a(L) = A/L^4 + B exp(-C/L) has one
# stationary point, its minimum, at L_min = C/(3 W(q)) with
# q = (B C^4/(4A))^(1/3)/3 and W the principal Lambert function.
# The equal-loss crossover is a different point, L_cross = C/(4 W(r)),
# r = (B C^4/A)^(1/4)/4.
# L: vacuum wavelength (um); a: loss (dB/km); A: Rayleigh coefficient
# (dB/km um^4); B (dB/km) and C (um): infrared absorption edge.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

A, B, C = 0.8, 7.81e11, 48.48


def rayleigh(L, a=A):
    return a / L**4


def infrared(L, b=B, c=C):
    return b * np.exp(-c / L)


def loss(L, a=A, b=B, c=C):
    return rayleigh(L, a) + infrared(L, b, c)


def numeric_minimum(func, low=1.45, high=1.65):
    found = minimize_scalar(func, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 500})
    assert found.success
    return found.x


# Closed forms
K = B * C**4 / (4 * A)
x_min = 3 * lambertw(K**(1 / 3) / 3).real
L_min = C / x_min
a_min = rayleigh(L_min) * (1 + 4 * L_min / C)
curvature = 4 * A / L_min**6 * (3 + C / L_min)
L_cross = C / (4 * lambertw((B * C**4 / A)**0.25 / 4).real)

# Direct minimisation of the loss itself
L_num = numeric_minimum(loss)
assert abs(L_num - L_min) < 1e-6
assert abs(loss(L_num) - a_min) < 1e-10
ratio_num = infrared(L_num) / rayleigh(L_num)
assert abs(ratio_num / (4 * L_min / C) - 1) < 1e-5

# One turning point only, over a wide range of wavelength
grid = np.geomspace(0.3, 300, 20001)
signs = np.sign(np.diff(loss(grid)))
assert signs[0] < 0 and signs[-1] > 0
assert np.count_nonzero(np.diff(signs)) == 1
assert abs(grid[np.argmin(loss(grid))] - L_min) < 1e-3

# The same point results when photon energy is the variable
hc = const.h * const.c / const.e * 1e6  # eV um
E_num = numeric_minimum(lambda E: loss(hc / E), hc / 1.65, hc / 1.45)
assert abs(hc / E_num - L_min) < 1e-6

# Curvature by finite differences
h = 1e-3
second = (loss(L_min + h) - 2 * loss(L_min) + loss(L_min - h)) / h**2
assert abs(second / curvature - 1) < 1e-3

# Crossover from its definition
L_equal = brentq(lambda L: rayleigh(L) - infrared(L), 1.5, 1.8, xtol=1e-12)
assert abs(L_equal - L_cross) < 1e-8
assert L_cross > L_min

# Losses in dB/km add: integrate the power along 100 km of fibre
length = 100.0
per_km = np.log(10) / 10
k1, k2 = per_km * rayleigh(L_min), per_km * infrared(L_min)
run = solve_ivp(lambda z, P: -k1 * P - k2 * P, (0, length), [1.0],
                rtol=1e-10, atol=1e-13)
power_left = run.y[0, -1]
assert abs(-10 * np.log10(power_left) / length - a_min) < 1e-7

# Hand iteration and its rate of convergence
iterates = [30.0]
for _ in range(4):
    iterates.append(np.log(K) - 3 * np.log(iterates[-1]))
rate = (iterates[3] - x_min) / (iterates[2] - x_min)
assert abs(rate / (-3 / x_min) - 1) < 0.01

# Window within one percent of the minimum loss
rise = 0.01
def excess(L):
    return loss(L) - (1 + rise) * a_min
left = brentq(excess, 1.40, L_min)
right = brentq(excess, L_min, 1.70)
half_width = np.sqrt(2 * rise * a_min / curvature)
assert abs((right - left) / 2 / half_width - 1) < 0.03

# Logarithmic sensitivities by minimising again with changed parameters
sens = {"a": 1 / (x_min + 3), "b": -1 / (x_min + 3),
        "c": (x_min - 1) / (x_min + 3)}
base = {"a": A, "b": B, "c": C}
for name, predicted in sens.items():
    step = 0.005
    ends = []
    for sign in (1, -1):
        changed = dict(base)
        changed[name] *= np.exp(sign * step)
        ends.append(numeric_minimum(lambda L: loss(L, **changed)))
    measured = np.log(ends[0] / ends[1]) / (2 * step)
    assert abs(measured - predicted) < 2e-3 * abs(predicted) + 1e-5

# Neglected effects, with rough typical inputs
flat = 0.02                                    # dB/km
oh_peak, oh_centre, oh_hwhm = 0.3, 1.383, 0.015  # dB/km, um, um
uv_loss, uv_decay = 0.01, 4.6                  # dB/km at 1.55 um, um
bend_loss, bend_growth = 0.002, 0.05           # dB/km at 1.55 um, um
phonon, T_ref, T_hot = 0.136, 293.0, 343.0     # eV, K, K
kB = const.k / const.e


def phonon_factor(L, T):
    N = 1 / np.expm1(phonon / (kB * T))
    n = hc / L / phonon
    return (N + 1)**n - N**n


effects = {
    "imperfections": lambda L: flat + 0 * L,
    "OH tail": lambda L: oh_peak / (1 + ((L - oh_centre) / oh_hwhm)**2),
    "UV tail": lambda L: uv_loss * np.exp(uv_decay * (1 / L - 1 / 1.55)),
    "bending": lambda L: bend_loss * np.exp((L - 1.55) / bend_growth),
    "warming": lambda L: infrared(L) * (
        phonon_factor(L, T_hot) / phonon_factor(L, T_ref) - 1),
}
rows = []
for name, extra in effects.items():
    d = 1e-4
    slope = (extra(L_min + d) - extra(L_min - d)) / (2 * d)
    linear = -slope / curvature
    # the linear law is tested where it should hold: a weak extra loss
    weak = 0.01
    moved = numeric_minimum(lambda L: loss(L) + weak * extra(L)) - L_min
    assert abs(moved - weak * linear) < 0.01 * abs(weak * linear) + 1e-7
    full = numeric_minimum(lambda L: loss(L) + extra(L)) - L_min
    rows.append((name, extra(L_min), 1e3 * full, 1e3 * linear))


def complete_loss(L):
    return loss(L) + sum(extra(L) for extra in effects.values())


L_all = numeric_minimum(complete_loss)

print(f"A = {A} dB/km um^4, B = {B:.3g} dB/km, C = {C} um")
print(f"K = B C^4/(4A) = {K:.4e}, ln K = {np.log(K):.4f}")
print(f"Lambert argument q = {K**(1/3)/3:.5e}")
print(f"Lambert value W(q) = {x_min/3:.5f}")
print("iterates of x:", ", ".join(f"{v:.4f}" for v in iterates))
print(f"error factor per iteration = {rate:.4f}")
print(f"x = C/L at minimum = {x_min:.4f}")
print(f"L_min, closed form = {L_min:.5f} um")
print(f"L_min, direct minimisation = {L_num:.5f} um")
print(f"photon energy at minimum = {hc/L_min:.4f} eV")
print(f"Rayleigh loss at minimum = {rayleigh(L_min):.5f} dB/km")
print(f"infrared loss at minimum = {infrared(L_min):.5f} dB/km")
print(f"infrared/Rayleigh at minimum = {ratio_num:.4f}")
print(f"minimum loss = {a_min:.5f} dB/km")
print(f"curvature at minimum = {curvature:.4f} dB/km/um^2")
print(f"equal-loss crossover = {L_cross:.5f} um")
print(f"each loss at crossover = {rayleigh(L_cross):.5f} dB/km")
print(f"total loss at crossover = {loss(L_cross):.5f} dB/km")
print(f"1% window = {left:.4f} to {right:.4f} um")
print(f"parabolic half-width = {1e3*half_width:.2f} nm")
for L in (1.31, 1.55):
    print(f"loss at {L} um = {loss(L):.5f} dB/km")
print(f"loss over {length:.0f} km at minimum = {a_min*length:.3f} dB")
print(f"power fraction left after {length:.0f} km = {power_left:.5f}")
print("dlnL/dlnA, dlnL/dlnB, dlnL/dlnC = "
      + ", ".join(f"{v:.4f}" for v in sens.values()))
for a in (0.7, 0.9):
    place = numeric_minimum(lambda L: loss(L, a=a))
    print(f"A = {a}: L_min = {place:.4f} um, "
          f"loss = {loss(place, a=a):.4f} dB/km")
print("rough inputs for neglected effects:")
print(f"  imperfections: {flat} dB/km, constant")
print(f"  OH: peak {oh_peak} dB/km at {oh_centre} um, "
      f"half-width {1e3*oh_hwhm:.0f} nm")
print(f"  UV: {uv_loss} dB/km at 1.55 um, exponent {uv_decay} um / L")
print(f"  bending: {bend_loss} dB/km at 1.55 um, "
      f"e-fold per {1e3*bend_growth:.0f} nm")
print(f"  warming: {T_ref:.0f} to {T_hot:.0f} K, phonon {phonon} eV")
print(f"  phonons per photon at minimum = {hc/L_min/phonon:.2f}")
print("effect: added loss (dB/km), shift (nm), linear shift (nm)")
for name, added, full, linear in rows:
    print(f"  {name}: {added:.5f}, {full:+.2f}, {linear:+.2f}")
print(f"sum of shift sizes = {sum(abs(r[2]) for r in rows):.1f} nm")
print(f"all effects together: L_min = {L_all:.4f} um")
print(f"  combined shift = {1e3*(L_all-L_min):+.2f} nm")
print(f"  minimum loss = {complete_loss(L_all):.4f} dB/km")
print("checks complete")
```

Printed output:

```
A = 0.8 dB/km um^4, B = 7.81e+11 dB/km, C = 48.48 um
K = B C^4/(4A) = 1.3482e+18, ln K = 41.7453
Lambert argument q = 3.68239e+05
Lambert value W(q) = 10.46815
iterates of x: 30.0000, 31.5417, 31.3914, 31.4057, 31.4043
error factor per iteration = -0.0955
x = C/L at minimum = 31.4044
L_min, closed form = 1.54373 um
L_min, direct minimisation = 1.54373 um
photon energy at minimum = 0.8031 eV
Rayleigh loss at minimum = 0.14087 dB/km
infrared loss at minimum = 0.01794 dB/km
infrared/Rayleigh at minimum = 0.1274
minimum loss = 0.15881 dB/km
curvature at minimum = 8.1346 dB/km/um^2
equal-loss crossover = 1.63879 um
each loss at crossover = 0.11092 dB/km
total loss at crossover = 0.22183 dB/km
1% window = 1.5230 to 1.5626 um
parabolic half-width = 19.76 nm
loss at 1.31 um = 0.27171 dB/km
loss at 1.55 um = 0.15897 dB/km
loss over 100 km at minimum = 15.881 dB
power fraction left after 100 km = 0.02582
dlnL/dlnA, dlnL/dlnB, dlnL/dlnC = 0.0291, -0.0291, 0.8837
A = 0.7: L_min = 1.5378 um, loss = 0.1411 dB/km
A = 0.9: L_min = 1.5490 um, loss = 0.1763 dB/km
rough inputs for neglected effects:
  imperfections: 0.02 dB/km, constant
  OH: peak 0.3 dB/km at 1.383 um, half-width 15 nm
  UV: 0.01 dB/km at 1.55 um, exponent 4.6 um / L
  bending: 0.002 dB/km at 1.55 um, e-fold per 50 nm
  warming: 293 to 343 K, phonon 0.136 eV
  phonons per photon at minimum = 5.91
effect: added loss (dB/km), shift (nm), linear shift (nm)
  imperfections: 0.02000, +0.00, -0.00
  OH tail: 0.00259, +3.58, +3.93
  UV tail: 0.01012, +2.34, +2.40
  bending: 0.00176, -4.12, -4.34
  warming: 0.00059, -1.41, -1.43
sum of shift sizes = 11.5 nm
all effects together: L_min = 1.5442 um
  combined shift = +0.47 nm
  minimum loss = 0.1939 dB/km
checks complete
```
